# LO-Phonon Absorption at the Band Bottom and the Low-Temperature Polar Mobility: verification in Python

```python
"""
Result under test: an electron at the bottom of a parabolic band, coupled to
LO phonons by the Froehlich interaction, absorbs phonons at the golden-rule rate
    W = 2 alpha omega N,   N = 1/(exp(hbar omega/kT) - 1),
and the low-temperature polar mobility is
    mu = mu0 (1 + (55/36) x + ...),  mu0 = e/(2 alpha m omega N),
with x = kT/(hbar omega).  Weak coupling, non-degenerate carriers, weak field.  The energy distribution is
assumed to be kept Maxwellian by further processes too weak to change the polar
mobility otherwise; LO phonons of a single frequency cannot do this alone.
alpha: Froehlich constant; m: band mass; omega: LO angular frequency.
Scaled units: energy hbar omega, wave number sqrt(2 m omega/hbar) (so E = k^2,
velocity = 2k), and time 1/(2 alpha omega) for all scattering rates.
"""
import numpy as np
from scipy import constants as const

e, hbar, kB = const.e, const.hbar, const.k
m_e, eps0 = const.m_e, const.epsilon_0
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(200)


def occupation(x):
    return 1.0 / np.expm1(1.0 / x)


def froehlich_alpha(mass, omega, eps_inf, eps_s):
    return (e**2 / (4 * np.pi * eps0 * hbar) * np.sqrt(mass / (2 * hbar * omega))
            * (1 / eps_inf - 1 / eps_s))


def angular_rates(k, k_final):
    """Golden-rule angular integrals, without phonon factor: rate, rate*<cos>."""
    k, k_final = np.asarray(k)[..., None], np.asarray(k_final)[..., None]
    kernel = 0.5 * k_final / (k**2 + k_final**2 - 2 * k * k_final * cos_nodes)
    return kernel @ cos_weights, kernel @ (cos_weights * cos_nodes)


def mobility_ratio(x, elastic=None, emission=1.0, absorption=1.0, levels=16):
    """mu/mu0 from the complete ladder of displacement equations."""
    N = occupation(x)
    nodes, weights = np.polynomial.legendre.leggauss(80)
    s, ws = 0.5 * (nodes + 1), 0.5 * weights
    E = s[:, None]**2 + np.arange(levels)
    k = np.sqrt(E)
    up0, up1 = angular_rates(k[:, :-1], k[:, 1:])
    down0, down1 = angular_rates(k[:, 1:], k[:, :-1])
    A = np.zeros((len(s), levels, levels))
    i = np.arange(levels - 1)
    A[:, i, i] += absorption * N * up0
    A[:, i, i + 1] -= absorption * N * up1
    A[:, i + 1, i + 1] += emission * (N + 1) * down0
    A[:, i + 1, i] -= emission * (N + 1) * down1
    if elastic is not None:
        j = np.arange(levels)
        A[:, j, j] += elastic(E)
    tau = np.linalg.solve(A, k[..., None])[..., 0] / k
    weight = E**1.5 * np.exp(-E / x) * (2 * s * ws)[:, None]
    return N * np.sum(weight * tau) / np.sum(weight)


def trajectory_ratio(x, electrons=20000, mean_times=200, seed=7):
    """mu/mu0 from the spreading of simulated electron paths."""
    rng = np.random.default_rng(seed)
    N = occupation(x)
    t_end = mean_times / N
    kv = rng.normal(size=(electrons, 3)) * np.sqrt(x / 2)
    position, t = np.zeros((electrons, 3)), np.zeros(electrons)
    while True:
        k = np.sqrt(np.sum(kv**2, axis=1))
        up = N * np.arcsinh(k) / k
        down = np.where(k > 1, (N + 1) * np.arccosh(np.maximum(k, 1)) / k, 0)
        dt = np.minimum(rng.exponential(size=electrons) / (up + down), t_end - t)
        position += 2 * kv * dt[:, None]
        t += dt
        if np.all(t_end - t < 1e-9 * t_end):
            break
        absorbed = rng.random(electrons) * (up + down) < up
        kf = np.sqrt(np.maximum(k**2 + np.where(absorbed, 1, -1), 1e-12))
        a = (k**2 + kf**2) / (2 * k * kf)
        c = a - (a + 1) * ((a - 1) / (a + 1))**rng.random(electrons)
        c = np.clip(c, -1, 1)
        axis = kv / k[:, None]
        side = np.cross(axis, rng.normal(size=(electrons, 3)))
        side /= np.sqrt(np.sum(side**2, axis=1))[:, None]
        kv = kf[:, None] * (c[:, None] * axis + np.sqrt(1 - c**2)[:, None] * side)
    diffusion = np.mean(position**2) / (2 * t_end)
    return N * diffusion / (2 * x)


def width_over_kT(alpha, x):
    """Emission width of the state at hbar omega + kT, divided by kT."""
    k = np.sqrt(1 + x)
    return 2 * alpha * (occupation(x) + 1) * np.arccosh(k) / k / x


# Rough GaAs film parameters
mass = 0.067 * m_e
phonon_meV, eps_inf, eps_s, T = 36.0, 10.9, 12.9, 100.0
density_cm3, deform_eV, stiffness, piezo_K2 = 1e14, 7.0, 1.4e11, 0.003
nonparabolic_per_eV = 0.6
omega = phonon_meV * 1e-3 * e / hbar
alpha = froehlich_alpha(mass, omega, eps_inf, eps_s)
q0 = np.sqrt(2 * mass * omega / hbar)
x = kB * T / (hbar * omega)
N = occupation(x)
rate = 2 * alpha * omega * N

# Energy shift of a linearly displaced oscillator
g, size = 0.7, 50
ladder_op = np.diag(np.sqrt(np.arange(1, size)), 1)
H = np.diag(np.arange(size)) + g * (ladder_op + ladder_op.T)
assert abs(np.linalg.eigvalsh(H)[0] + g**2) < 1e-9

# Rate at k = 0 from the growth of the transition probability, in SI units
coupling = e**2 * hbar * omega * (1 / eps_inf - 1 / eps_s) / (2 * eps0)
q = np.linspace(0, 8, 400001) * q0
detuning = hbar * q**2 / (2 * mass) - omega


def transition_probability(time):
    amplitude = time * np.sinc(detuning * time / (2 * np.pi))
    integral = np.sum(0.5 * (amplitude[1:]**2 + amplitude[:-1]**2)) * (q[1] - q[0])
    return N * coupling * integral / (2 * np.pi**2 * hbar**2)


t1, t2 = 200 / omega, 400 / omega
rate_dynamic = (transition_probability(t2) - transition_probability(t1)) / (t2 - t1)
assert abs(rate_dynamic / rate - 1) < 2e-3

# Finite-energy rates and loss of direction
for k in (0.05, 0.4, 0.9, 1.7):
    numeric = angular_rates(k, np.sqrt(k**2 + 1))[0]
    assert abs(numeric / (np.arcsinh(k) / k) - 1) < 1e-8
for k in (1.05, 1.4, 2.1):
    numeric = angular_rates(k, np.sqrt(k**2 - 1))[0]
    assert abs(numeric / (np.arccosh(k) / k) - 1) < 1e-8
r0, r1 = angular_rates(0.01, np.sqrt(1.0001))
assert abs(r1 / r0 / (2 * 0.01 / 3) - 1) < 1e-3

# First temperature correction: remove the next order by two temperatures
slope_1 = (mobility_ratio(0.01) - 1) / 0.01
slope_2 = (mobility_ratio(0.02) - 1) / 0.02
coefficient = 2 * slope_1 - slope_2
assert abs(coefficient - 55 / 36) < 5e-3

# Absorption, not emission, is the bottleneck at low temperature
base = mobility_ratio(0.1)
emission_effect = mobility_ratio(0.1, emission=3.0) / base
absorption_effect = mobility_ratio(0.1, absorption=2.0) / base
assert abs(emission_effect - 1) < 1e-3
assert abs(absorption_effect - 0.5) < 1e-3

# Trajectories: statistical error 0.6 percent, finite-time bias under 1 percent
ratio = mobility_ratio(x)
ratio_paths = trajectory_ratio(x)
assert abs(ratio_paths / ratio - 1) < 0.03


def elastic_rates(temperature, kinds):
    """Momentum-loss rates of neglected elastic processes, by quadrature."""
    eps, n = eps_s * eps0, density_cm3 * 1e6
    kT = kB * temperature
    screening2 = e**2 * n / (eps * kT)

    def scaled_rate(E):
        k = q0 * np.sqrt(E)[..., None]
        qq = k * (cos_nodes + 1)
        strength = np.zeros_like(qq)
        if "acoustic" in kinds:
            strength += (deform_eV * e)**2 * kT / stiffness
        if "piezo" in kinds:
            strength += e**2 * piezo_K2 * kT / (eps * qq**2)
        if "impurity" in kinds:
            strength += n * (e**2 / (eps * (qq**2 + screening2)))**2
        average = np.sum(qq**3 * strength * k * cos_weights / (4 * k**4), axis=-1)
        states = mass * k[..., 0] / (2 * np.pi**2 * hbar**2)
        return 2 * np.pi / hbar * states * average / (2 * alpha * omega)
    return scaled_rate


def mu0_cm2(temperature):
    n_ph = occupation(kB * temperature / (hbar * omega))
    return 1e4 * e / (mass * 2 * alpha * omega * n_ph)


mu0 = mu0_cm2(T)
all_kinds = ("acoustic", "piezo", "impurity")
print("GaAs film, rough inputs:")
print(f"mass {mass/m_e:.3f} m_e; LO energy {phonon_meV:.1f} meV; T {T:.0f} K")
print(f"eps_inf {eps_inf:.1f}; eps_s {eps_s:.1f}; carriers = impurities {density_cm3:.1e} cm^-3")
print(f"deformation potential {deform_eV:.1f} eV; stiffness {stiffness/1e9:.0f} GPa")
print(f"piezo coupling K^2 {piezo_K2:.4f}; nonparabolicity {nonparabolic_per_eV:.1f} 1/eV")
print(f"omega = {omega:.4e} rad/s")
print(f"alpha = {alpha:.4f}")
print(f"phonon wave number q0 = {q0*1e-9:.4f} 1/nm")
print(f"kT = {kB*T/e*1e3:.3f} meV; x = kT/(hbar omega) = {x:.4f}")
print(f"N = {N:.5f}")
print(f"2 alpha omega N = {rate:.4e} 1/s")
print(f"rate from transition probability = {rate_dynamic:.4e} 1/s")
print(f"lifetime at band bottom = {1e12/rate:.3f} ps")
print(f"mu0 = {mu0:.4e} cm2/Vs = {mu0*1e-4:.3f} m2/Vs")
print(f"ladder coefficient = {coefficient:.4f}; 55/36 = {55/36:.4f}")
print(f"mu/mu0: first order {1+55*x/36:.4f}; ladder {ratio:.4f}; paths {ratio_paths:.4f}")
print(f"polar mobility, ladder = {mu0*ratio:.4e} cm2/Vs")
r0, r1 = angular_rates(np.sqrt(x), np.sqrt(1 + x))
print(f"mean cosine at E=kT: one event {r1/r0:.4f}; round trip {(r1/r0)**2:.4f}")
kf = np.sqrt(1 + x)
emit = 2 * alpha * omega * (N + 1) * np.arccosh(kf) / kf
print(f"emission rate at hbar omega + kT = {emit:.4e} 1/s")
print(f"at x=0.1: emission x3 changes mu by factor {emission_effect:.5f}")
print(f"at x=0.1: absorption x2 changes mu by factor {absorption_effect:.5f}")
d = 1e-3
y = 1 / x
activation = (np.log(mobility_ratio(1/(y+d)) / occupation(1/(y+d)))
              - np.log(mobility_ratio(1/(y-d)) / occupation(1/(y-d)))) / (2*d)
print(f"local slope d ln(mu)/d(1/kT) = {activation*phonon_meV:.2f} meV")
print("T (K) | N | mu0 | polar ladder | with elastic (cm2/Vs)")
for temp in (60.0, 80.0, 100.0, 150.0, 300.0):
    xt = kB * temp / (hbar * omega)
    polar = mu0_cm2(temp) * mobility_ratio(xt)
    total = mu0_cm2(temp) * mobility_ratio(xt, elastic_rates(temp, all_kinds))
    print(f"{temp:.0f} | {occupation(xt):.3e} | {mu0_cm2(temp):.3e} | {polar:.3e} | {total:.3e}")
print(f"Neglected effects at {T:.0f} K:")
for kind in all_kinds:
    mu_kind = mu0 * mobility_ratio(x, elastic_rates(T, (kind,)))
    print(f"mobility with {kind} scattering added = {mu_kind:.3e} cm2/Vs")
print(f"upper-state width/kT = {width_over_kT(alpha, x):.3f}")
aE = nonparabolic_per_eV * phonon_meV * 1e-3
print(f"nonparabolic rise of rate, no overlap factor = {100*((1+2*aE)/np.sqrt(1+aE)-1):.2f} %")
Nc = 2 * (mass * kB * T / (2 * np.pi * hbar**2))**1.5
print(f"degeneracy measure n/Nc = {density_cm3*1e6/Nc:.2e}")
screen2 = e**2 * density_cm3 * 1e6 / (eps_s * eps0 * kB * T)
print(f"screening measure (q_D/q0)^2 = {screen2/q0**2:.2e}")
field = np.sqrt(kB * T / mass) / (mu0 * ratio * 1e-4)
print(f"field where drift speed = sqrt(kT/m): {field*1e-2:.2f} V/cm")
zn_mass, zn_meV, zn_inf, zn_s, zn_T = 0.25, 72.0, 3.7, 8.5, 300.0
zn_omega = zn_meV * 1e-3 * e / hbar
zn_alpha = froehlich_alpha(zn_mass * m_e, zn_omega, zn_inf, zn_s)
zn_x = kB * zn_T / (hbar * zn_omega)
print(f"ZnO, rough inputs: mass {zn_mass:.2f} m_e; LO {zn_meV:.0f} meV; T {zn_T:.0f} K")
print(f"ZnO eps_inf {zn_inf:.1f}; eps_s {zn_s:.1f}; alpha = {zn_alpha:.3f}")
print(f"ZnO upper-state width/kT = {width_over_kT(zn_alpha, zn_x):.2f}")
print("PASS")
```

Printed output:

```
GaAs film, rough inputs:
mass 0.067 m_e; LO energy 36.0 meV; T 100 K
eps_inf 10.9; eps_s 12.9; carriers = impurities 1.0e+14 cm^-3
deformation potential 7.0 eV; stiffness 140 GPa
piezo coupling K^2 0.0030; nonparabolicity 0.6 1/eV
omega = 5.4694e+13 rad/s
alpha = 0.0716
phonon wave number q0 = 0.2516 1/nm
kT = 8.617 meV; x = kT/(hbar omega) = 0.2394
N = 0.01557
2 alpha omega N = 1.2193e+11 1/s
rate from transition probability = 1.2194e+11 1/s
lifetime at band bottom = 8.201 ps
mu0 = 2.1529e+05 cm2/Vs = 21.529 m2/Vs
ladder coefficient = 1.5272; 55/36 = 1.5278
mu/mu0: first order 1.3657; ladder 1.1333; paths 1.1301
polar mobility, ladder = 2.4400e+05 cm2/Vs
mean cosine at E=kT: one event 0.2972; round trip 0.0883
emission rate at hbar omega + kT = 3.3682e+12 1/s
at x=0.1: emission x3 changes mu by factor 0.99995
at x=0.1: absorption x2 changes mu by factor 0.50004
local slope d ln(mu)/d(1/kT) = 38.31 meV
T (K) | N | mu0 | polar ladder | with elastic (cm2/Vs)
60 | 9.474e-04 | 3.539e+06 | 4.157e+06 | 2.938e+05
80 | 5.426e-03 | 6.180e+05 | 7.233e+05 | 1.963e+05
100 | 1.557e-02 | 2.153e+05 | 2.440e+05 | 1.168e+05
150 | 6.578e-02 | 5.097e+04 | 5.189e+04 | 3.853e+04
300 | 3.306e-01 | 1.014e+04 | 9.702e+03 | 8.672e+03
Neglected effects at 100 K:
mobility with acoustic scattering added = 1.786e+05 cm2/Vs
mobility with piezo scattering added = 1.647e+05 cm2/Vs
mobility with impurity scattering added = 2.008e+05 cm2/Vs
upper-state width/kT = 0.257
nonparabolic rise of rate, no overlap factor = 3.21 %
degeneracy measure n/Nc = 1.19e-03
screening measure (q_D/q0)^2 = 2.57e-04
field where drift speed = sqrt(kT/m): 61.64 V/cm
ZnO, rough inputs: mass 0.25 m_e; LO 72 meV; T 300 K
ZnO eps_inf 3.7; eps_s 8.5; alpha = 1.049
ZnO upper-state width/kT = 3.04
PASS
```
